# Minimum Film Thickness for an Internal Frank-Read Source under Misfit Stress: a numerical check

```python
"""
Minimum film thickness for an internal Frank-Read source (estimate).
Result under test:
    h_min = b (1 - nu) / (2 (1 + nu) S |f|)
b: Burgers vector length, nu: Poisson ratio, S: Schmid factor,
f: misfit strain of a coherent (001) fcc film, mu: shear modulus.
Model: source stress mu*b/L, source length L equal to film thickness.
Units inside: nm and GPa, so GPa*nm = N/m. Material inputs are rough.
"""
import itertools
import numpy as np
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar

# Rough typical inputs: gold film on silver (001)
a_film, mu, nu, misfit = 0.408, 27.0, 0.42, 0.002
c11, c12, c44 = 190.0, 160.0, 42.0      # cubic stiffness of gold, GPa
friction = 0.001                        # lattice friction, GPa
fault_energy = 0.030                    # stacking-fault energy, N/m
expansion_difference = 5e-6             # silver minus gold, 1/K
temperature_rise = 50.0                 # K
b = a_film / np.sqrt(2)


def cubic_tensor(s11, s12, s44):
    c = np.zeros((3, 3, 3, 3))
    for i in range(3):
        for j in range(3):
            c[i, i, j, j] = s11 if i == j else s12
            if i != j:
                c[i, j, i, j] = c[i, j, j, i] = s44
    return c


def film_stress(c, strain):
    """Stress tensor of a biaxially strained film with a free surface."""
    def stress(normal_strain):
        return np.einsum('ijkl,kl->ij', c,
                         np.diag([strain, strain, normal_strain]))
    e3 = brentq(lambda e: stress(e)[2, 2], -0.1, 0.1, xtol=1e-15)
    return stress(e3)


# Film stress and resolved stress
lame = 2 * mu * nu / (1 - 2 * nu)
sigma = film_stress(cubic_tensor(lame + 2 * mu, lame, mu), misfit)
M = 2 * mu * (1 + nu) / (1 - nu)
assert abs(sigma[0, 0] / (M * misfit) - 1) < 1e-7

schmid_values = []
for n in [(1, 1, 1), (-1, 1, 1), (1, -1, 1), (1, 1, -1)]:
    for d in itertools.product((-1, 0, 1), repeat=3):
        first = next((x for x in d if x != 0), 0)
        if np.dot(d, d) == 2 and np.dot(n, d) == 0 and first > 0:
            value = np.array(n) @ np.diag([1, 1, 0]) @ np.array(d)
            schmid_values.append(abs(value) / np.sqrt(6))
schmid_values = np.array(schmid_values)
S = 1 / np.sqrt(6)
active = int(np.sum(schmid_values > 1e-9))
assert len(schmid_values) == 12 and active == 8
assert np.allclose(schmid_values[schmid_values > 1e-9], S)
tau = schmid_values.max() * sigma[0, 0]
h_min = b * (1 - nu) / (2 * (1 + nu) * S * abs(misfit))


def move_source(force, t_max):
    """Overdamped pinned line; length unit L, tension 1, mobility 1.
    Returns closure flag, height, width and top position in units of L."""
    spacing, dt = 0.04, 4e-4
    p = np.column_stack([np.linspace(-0.5, 0.5, 26), np.zeros(26)])
    for step in range(int(t_max / dt)):
        edge = np.diff(p, axis=0)
        length = np.hypot(edge[:, 0], edge[:, 1])
        tangent = edge / length[:, None]
        bend = 2 * np.diff(tangent, axis=0)
        bend /= (length[1:] + length[:-1])[:, None]
        mean = p[2:] - p[:-2]
        mean /= np.hypot(mean[:, 0], mean[:, 1])[:, None]
        normal = np.column_stack([-mean[:, 1], mean[:, 0]])
        p[1:-1] += dt * (force * normal + bend)
        if step % 10 == 9:
            seg = np.diff(p, axis=0)
            arc = np.r_[0, np.cumsum(np.hypot(seg[:, 0], seg[:, 1]))]
            count = max(26, int(np.ceil(arc[-1] / spacing)) + 1)
            p = CubicSpline(arc, p)(np.linspace(0, arc[-1], count))
            left = p[:count // 2]
            if np.any((left[:, 1] < -0.02) & (left[:, 0] >= 0)):
                size = np.ptp(p, axis=0)
                return True, size[1], size[0], p[:, 1].max()
    size = np.ptp(p, axis=0)
    return False, size[1], size[0], p[:, 1].max()


# Source just below and just above h_min, driven by the tensor stress
tension = mu * b**2 / 2
force_below = tau * b * 0.97 * h_min / tension
force_above = tau * b * 1.05 * h_min / tension
below = move_source(force_below, 5.0)
above = move_source(force_above, 12.0)
radius = 1 / force_below
arc_top = radius - np.sqrt(radius**2 - 0.25)
assert not below[0] and abs(below[3] - arc_top) < 0.02
assert above[0]

# Room for a closed loop in the inclined glide plane
sin_plane = np.sqrt(2 / 3)
room = []
for drive in (1.05, 1.25, 1.5, 2.0):
    run = above if drive == 1.05 else move_source(2 * drive, 12.0)
    assert run[0]
    room.append((drive, run[1], run[2],
                 drive * min(run[1], run[2]) * sin_plane))
room_factor = min(r[3] for r in room)
assert room_factor > 1


# Orientation-dependent line energy, in units of mu b^2 ln(L/b)/(4 pi)
def line_energy(angle):
    return (1 - nu * np.cos(angle)**2) / (1 - nu)


def source_strength(initial_angle):
    """Integrate the force balance over the critical half loop."""
    def integrand(turn):
        q, d = initial_angle + turn, 1e-3
        second = (line_energy(q + d) - 2 * line_energy(q)
                  + line_energy(q - d)) / d**2
        return (line_energy(q) + second) * np.cos(turn)
    return quad(integrand, -np.pi / 2, np.pi / 2)[0]


edge_factor, screw_factor = 1.0, 1 / (1 - nu)
assert abs(source_strength(np.pi / 2) - 2 * edge_factor) < 1e-4
assert abs(source_strength(0.0) - 2 * screw_factor) < 1e-4


def log_thickness(factor):
    scale = h_min * factor / (2 * np.pi)
    return brentq(lambda h: h - scale * np.log(h / b), scale, 1e5)


h_edge, h_screw = log_thickness(edge_factor), log_thickness(screw_factor)

# Relaxation by threading dislocations already present (60 degree lines)
cos_lambda, cos2_character = 0.5, 0.25


def misfit_line_energy(h):
    return (mu * b**2 * (1 - nu * cos2_character)
            / (4 * np.pi * (1 - nu)) * (np.log(h / b) + 1))


def minimized_strain(h):
    """Minimize film plus isolated-line energy for two crossed arrays."""
    w = misfit_line_energy(h)

    def energy(x):      # x: relaxed fraction of the misfit
        density = x * misfit / (b * cos_lambda)
        return (M * h * (misfit * (1 - x))**2 + 2 * density * w) / (
            M * h * misfit**2)
    best = minimize_scalar(energy, bounds=(0, 1), method='bounded',
                           options={'xatol': 1e-10})
    return misfit * (1 - best.x)


scale = b * (1 - nu * cos2_character) / (
    8 * np.pi * (1 + nu) * misfit * cos_lambda)
h_thread = brentq(lambda h: h - scale * (np.log(h / b) + 1), scale, 1e5)
assert abs(minimized_strain(0.9 * h_thread) / misfit - 1) < 1e-5
assert minimized_strain(1.1 * h_thread) < 0.99 * misfit
strain_at_hmin = misfit_line_energy(h_min) / (M * h_min * b * cos_lambda)
assert abs(minimized_strain(h_min) / strain_at_hmin - 1) < 1e-5
log_coefficient = S * (1 - nu * cos2_character) / (
    4 * np.pi * (1 - nu) * cos_lambda)
h_relaxed = b * np.exp(1 / log_coefficient - 1)
relaxed_tau = S * M * minimized_strain(h_relaxed)
assert abs(relaxed_tau * h_relaxed / (mu * b) - 1) < 1e-3

# Cubic anisotropy: film stress and screw energy factor
cubic = cubic_tensor(c11, c12, c44)
sigma_cubic = film_stress(cubic, misfit)[0, 0]
M_cubic = c11 + c12 - 2 * c12**2 / c11
assert abs(sigma_cubic / (M_cubic * misfit) - 1) < 1e-7
line = np.array([1, 1, 0]) / np.sqrt(2)
axis_x, axis_y = np.array([1, -1, 0]) / np.sqrt(2), np.array([0, 0, 1])
cx = np.einsum('ijkl,i,j,k,l', cubic, line, axis_x, line, axis_x)
cy = np.einsum('ijkl,i,j,k,l', cubic, line, axis_y, line, axis_y)


def screw_density(angle):
    x, y = np.cos(angle), np.sin(angle)
    r2 = x**2 / cx + y**2 / cy
    ux = -y / np.sqrt(cx * cy) / r2 / (2 * np.pi)
    uy = x / np.sqrt(cx * cy) / r2 / (2 * np.pi)
    return 0.5 * (cx * ux**2 + cy * uy**2)


K_screw = np.sqrt(c44 * (c11 - c12) / 2)
K_integral = 4 * np.pi * quad(screw_density, 0, 2 * np.pi)[0]
assert abs(K_integral / K_screw - 1) < 1e-7
h_cubic = K_screw * b / (S * sigma_cubic)


# Free-surface image of a screw line at mid-thickness
def screw_stress(x, y, sign):
    factor = sign * mu * b / (2 * np.pi * (x**2 + y**2))
    return -factor * y, factor * x      # xz and yz components


depth = h_min / 2
for x in (0.3 * depth, 1.7 * depth):
    traction = (screw_stress(x, depth, 1)[1]
                + screw_stress(x, -depth, -1)[1])
    assert abs(traction) < 1e-12
image_stress = abs(screw_stress(0, -2 * depth, -1)[0])
assert abs(image_stress / (mu * b / (2 * np.pi * h_min)) - 1) < 1e-10

# Friction, temperature of use, and partial dislocations
h_friction = mu * b / (tau - friction)
warm_misfit = misfit + expansion_difference * temperature_rise
h_warm = h_min * misfit / warm_misfit
plane = np.array([1, 1, 1]) / np.sqrt(3)
partial_1 = a_film * np.array([1, 1, -2]) / 6
partial_2 = a_film * np.array([2, -1, -1]) / 6
full = a_film * np.array([1, 0, -1]) / 2
assert np.allclose(partial_1 + partial_2, full)
partial_force = max(abs(plane @ sigma @ v) for v in (partial_1, partial_2))

print("INPUTS (rough typical values, gold on silver)")
print(f"film lattice parameter = {a_film:.3f} nm")
print(f"shear modulus = {mu:.1f} GPa; Poisson ratio = {nu:.2f}")
print(f"misfit strain = {misfit:.4f} (tensile)")
print(f"cubic C11, C12, C44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print("MAIN ESTIMATE")
print(f"Burgers vector length = {b:.4f} nm")
print(f"isotropic biaxial modulus = {M:.1f} GPa")
print(f"film stress = {1000*sigma[0, 0]:.1f} MPa")
print(f"Schmid factor = {S:.4f}; active systems = {active} of 12")
print(f"resolved stress = {1000*tau:.1f} MPa")
print(f"minimum thickness h_min = {h_min:.1f} nm")
print(f"h_min / b = {h_min/b:.0f}")
print("MOVING-LINE TEST")
print(f"0.97 h_min: loop emitted = {below[0]}")
print(f"  top / L: moving line {below[3]:.3f}, arc {arc_top:.3f}")
print(f"1.05 h_min: loop emitted = {above[0]}")
print("ROOM AT LOOP CLOSURE (drive = stress * L / (mu b))")
for drive, height, width, factor in room:
    print(f"drive {drive:.2f}: height {height:.2f} L, width {width:.2f} L,"
          f" thickness {factor:.2f} h_min")
print(f"least closed-loop thickness in scan = {room_factor*h_min:.0f} nm")
print("NEGLECTED EFFECTS, ONE AT A TIME")
print(f"logarithmic tension, edge source: h = {h_edge:.1f} nm")
print(f"logarithmic tension, screw source: h = {h_screw:.1f} nm")
print(f"cubic biaxial modulus = {M_cubic:.1f} GPa")
print(f"cubic screw energy factor = {K_screw:.1f} GPa")
print(f"cubic elasticity: h = {h_cubic:.1f} nm")
print(f"threading-line critical thickness = {h_thread:.1f} nm")
print(f"isolated-line estimate of strain at h_min = {strain_at_hmin:.5f}")
print(f"source threshold from isolated-line energy (not physical): h = {h_relaxed/1000:.2f} um")
print(f"image stress at mid-thickness = {1000*image_stress:.1f} MPa")
print(f"image stress / resolved stress = {image_stress/tau:.3f}")
print(f"friction stress (rough input) = {1000*friction:.1f} MPa")
print(f"with friction: h = {h_friction:.1f} nm")
print(f"expansion difference (rough) = {expansion_difference:.1e} 1/K")
print(f"misfit after {temperature_rise:.0f} K warming = {warm_misfit:.5f}")
print(f"after warming: h = {h_warm:.1f} nm")
print(f"largest force on a partial = {1000*partial_force:.1f} mN/m")
print(f"fault energy (rough input) = {1000*fault_energy:.1f} mJ/m2")
print(f"partial force / fault energy = {partial_force/fault_energy:.2f}")
print("finished without a failed check")
```

Printed output:

```
INPUTS (rough typical values, gold on silver)
film lattice parameter = 0.408 nm
shear modulus = 27.0 GPa; Poisson ratio = 0.42
misfit strain = 0.0020 (tensile)
cubic C11, C12, C44 = 190, 160, 42 GPa
MAIN ESTIMATE
Burgers vector length = 0.2885 nm
isotropic biaxial modulus = 132.2 GPa
film stress = 264.4 MPa
Schmid factor = 0.4082; active systems = 8 of 12
resolved stress = 107.9 MPa
minimum thickness h_min = 72.2 nm
h_min / b = 250
MOVING-LINE TEST
0.97 h_min: loop emitted = False
  top / L: moving line 0.390, arc 0.390
1.05 h_min: loop emitted = True
ROOM AT LOOP CLOSURE (drive = stress * L / (mu b))
drive 1.05: height 7.17 L, width 8.56 L, thickness 6.14 h_min
drive 1.25: height 6.39 L, width 7.67 L, thickness 6.52 h_min
drive 1.50: height 5.70 L, width 6.87 L, thickness 6.98 h_min
drive 2.00: height 4.77 L, width 5.81 L, thickness 7.78 h_min
least closed-loop thickness in scan = 443 nm
NEGLECTED EFFECTS, ONE AT A TIME
logarithmic tension, edge source: h = 61.6 nm
logarithmic tension, screw source: h = 119.3 nm
cubic biaxial modulus = 80.5 GPa
cubic screw energy factor = 25.1 GPa
cubic elasticity: h = 110.1 nm
threading-line critical thickness = 43.5 nm
isolated-line estimate of strain at h_min = 0.00131
source threshold from isolated-line energy (not physical): h = 2.28 um
image stress at mid-thickness = 17.2 MPa
image stress / resolved stress = 0.159
friction stress (rough input) = 1.0 MPa
with friction: h = 72.8 nm
expansion difference (rough) = 5.0e-06 1/K
misfit after 50 K warming = 0.00225
after warming: h = 64.1 nm
largest force on a partial = 20.8 mN/m
fault energy (rough input) = 30.0 mJ/m2
partial force / fault energy = 0.69
finished without a failed check
```
